**Feedback threshold for undamped relaxation oscillations in a laser with a short integrated cavity**

A reflection returned to a semiconductor laser can cancel the damping of its relaxation oscillation. This tutorial derives that feedback rate to first order in weak feedback and weak damping, and then takes the limit of an integrated cavity much shorter than the oscillation period.

**1. Premises and conventions**

The laser runs in one longitudinal mode. One reflection returns after the round-trip delay τ, and multiple reflections are left out. Gain is linear in carrier density, without gain compression.

The optical field is E(t) exp(iω₀t), where ω₀ is the angular frequency of the laser without feedback. Write E = exp(ρ + iφ), so that exp(2ρ) is the photon density. Let n be the carrier density above the threshold value without feedback. The subscript τ marks a value at time t − τ. The model is the Lang–Kobayashi model:

d(ρ + iφ)/dt = (1 + iα) g n/2 + κ exp[ρ_τ − ρ + i(φ_τ − φ) − iω₀τ]

dn/dt = P − n/T − (Γ + g n) exp(2ρ)

Here g is the gain slope, α > 1 the linewidth enhancement factor, κ ≥ 0 the field feedback rate, P the pump rate above threshold, T the carrier lifetime and Γ the photon loss rate. Any constant phase of the reflection is absorbed in ω₀τ.

**2. Steady operation**

Let the laser run at constant power and angular frequency ω, so φ = (ω − ω₀)t. Define D = ωτ. The feedback term becomes κ exp(−iD). The real and imaginary parts of the field equation give

g n_s/2 = −κ cos D

ω − ω₀ = −κ(α cos D + sin D) = −κ√(1 + α²) sin(D + arctan α)

Multiplying the second line by τ gives

ω₀τ = D + κτ√(1 + α²) sin(D + arctan α)

Every D can therefore be reached by tuning the phase ω₀τ. If κτ√(1 + α²) < 1, the right side rises monotonically with D, and each ω₀τ has one steady state.

**3. Small deviations**

Let r and ψ be the deviations of ρ and φ, and let m be g/2 times the deviation of n. To first order the feedback term changes by

−κ exp(−iD)[(r − r_τ) + i(ψ − ψ_τ)]

Separating real and imaginary parts, and linearising the carrier equation, gives

dr/dt = m − κ cos D (r − r_τ) − κ sin D (ψ − ψ_τ)

dψ/dt = αm + κ sin D (r − r_τ) − κ cos D (ψ − ψ_τ)

dm/dt = −γm − ω_R² r

with γ = 1/T + g exp(2ρ_s) and ω_R² = g(Γ + g n_s) exp(2ρ_s), both taken at the operating point.

For deviations proportional to exp(st), each difference such as r − r_τ equals qr, with q = 1 − exp(−sτ). A nonzero solution requires the determinant of the three equations to vanish:

(s + γ)[(s + κq cos D)² + (κq sin D)²] + ω_R²[s + κq(cos D − α sin D)] = 0

This is the full characteristic equation.

**4. Growth rate for weak feedback**

Treat γ and κ as small quantities of first order. At zeroth order the equation is s(s² + ω_R²) = 0. The relaxation oscillation is the root s = iω_R. Write s = iω_R + δ and collect first-order terms:

- The derivative of s³ + ω_R²s at iω_R is −2ω_R², which contributes −2ω_R²δ.
- The damping term contributes −γω_R².
- The feedback terms contribute −2ω_R²κq cos D + ω_R²κq(cos D − α sin D) = −ω_R²κq(cos D + α sin D).

Their sum is zero, hence

δ = −γ/2 − (κq/2)(cos D + α sin D), with q = 1 − exp(−iω_Rτ)

The real part of q is 1 − cos ω_Rτ = 2 sin²(ω_Rτ/2). The growth rate of the oscillation amplitude is therefore

**Re s = −γ/2 − κ sin²(ω_Rτ/2)(cos D + α sin D)**

Feedback removes damping when cos D + α sin D is negative and sin(ω_Rτ/2) is nonzero. The growth rate then rises linearly with κ, and a complex pair of roots crosses the imaginary axis where it reaches zero. That crossing is the Hopf point.

**5. Lowest threshold over all phases**

Since cos D + α sin D = √(1 + α²) cos(D − arctan α), its minimum is −√(1 + α²), at D = π + arctan α. Setting the growth rate to zero there gives

**κ_H = γ / [2√(1 + α²) sin²(ω_Rτ/2)]**

Below κ_H the first-order growth rate is negative at every phase. If the delay is also free, the lowest value is γ/[2√(1 + α²)], reached when ω_Rτ is an odd multiple of π.

**6. Threshold on the minimum-linewidth mode**

Add white noise sources F_r and F_ψ to the equations for r and ψ, with strengths taken as independent of feedback. For slow fluctuations, the carrier equation makes r proportional to m, so dr/dt and r − r_τ drop out beside m, while ψ − ψ_τ becomes τ dψ/dt. Then

m = κτ sin D (dψ/dt) − F_r

dψ/dt = αm − κτ cos D (dψ/dt) + F_ψ

Eliminating m gives

dψ/dt = (F_ψ − αF_r) / [1 + κτ√(1 + α²) cos(D + arctan α)]

The linewidth set by white frequency noise is proportional to the spectral density of dψ/dt, hence to the inverse square of the bracket. At fixed κτ it is smallest at D = −arctan α, up to a multiple of 2π. Section 2 then gives ω = ω₀.

At this phase cos D = 1/√(1 + α²) and sin D = −α/√(1 + α²), so cos D + α sin D = −(α² − 1)/√(1 + α²). The growth rate vanishes at

**κ_m = (γ/2) √(1 + α²) / [(α² − 1) sin²(ω_Rτ/2)]**

The ratio κ_m/κ_H is (α² + 1)/(α² − 1). In this text κ_m serves, by convention, as the estimate for the onset of coherence collapse. The derivation establishes the loss of damping; it does not follow the later nonlinear motion.

**7. The short-cavity limit**

For ω_Rτ ≪ 1, sin²(ω_Rτ/2) tends to (ω_Rτ/2)², and

κ_H ≈ 2γ / [√(1 + α²)(ω_Rτ)²]

κ_m ≈ 2γ√(1 + α²) / [(α² − 1)(ω_Rτ)²]

Halving the delay at fixed γ, ω_R and α raises both thresholds fourfold. The reason is that, to first order, feedback changes the damping through the real part of q alone, and for a short delay this part is about (ω_Rτ)²/2.

The weak-feedback premise must still hold at the threshold. With |q| ≈ ω_Rτ, the feedback correction relative to ω_R is small if κτ√(1 + α²) ≪ 1. At κ_H this product is about 2γ/(ω_R²τ). The short-cavity formulas thus require

γ/ω_R² ≪ τ ≪ 1/ω_R

and, for κ_m, also an α not close to 1.

**8. Numerical illustration**

Consider a model laser with a short integrated passive section. All its parameters are assumed: ω_R/2π = 4 GHz, γ = 1 ns⁻¹, α = 5 and τ = 10 ps. The phase section is set separately for each of the two cases.

The delay angle is ω_Rτ = 0.251. The delay lies between γ/ω_R² = 1.58 ps and 1/ω_R = 39.8 ps.

The formulas with sin²(ω_Rτ/2) give

- lowest threshold over all phases: κ_H = 6.24 ns⁻¹
- minimum-linewidth mode: κ_m = 6.76 ns⁻¹

The short-cavity form of κ_m gives 6.73 ns⁻¹.

To check the weak-feedback step, set s = iΩ in the full characteristic equation and solve its real and imaginary parts for Ω and κ, with γ and ω_R held fixed. This gives 6.17 ns⁻¹ at D = π + arctan α and 7.53 ns⁻¹ at D = −arctan α. The second value exceeds the first-order κ_m by 11 percent. At that point κτ√(1 + α²) = 0.384, which is below 1, so the steady state is single.

With the same γ, ω_R and α but a delay satisfying ω_Rτ = π, the first-order threshold on the minimum-linewidth mode would be 0.106 ns⁻¹. The short cavity of this model raises it by a factor of 63.7.